# The Peak of Internal Quantum Efficiency in the ABC Recombination Model, part 1

(Sections cited here and not found follow in the second part.)

## I. The model, the theorem and its proof

### A case that can be seen through

Suppose that electrons and holes disappear in a semiconductor in three ways, and that in suitable units of density and time the three rates are $x$, $x^2$ and $x^3$, where $x$ is the carrier density. This is a special case, since a choice of two units can set only two of three coefficients to one. Only the second process gives light. The fraction of recombination that gives light is

$$
\eta=\frac{x^2}{x+x^2+x^3}=\frac{1}{1+x+1/x}.
$$

The last form follows on dividing numerator and denominator by $x^2$. At small $x$ the term $1/x$ is large, and at large $x$ the term $x$ is large. The fraction is therefore small at both ends. Between them,

$$
x+\frac1x-2=\frac{x^2-2x+1}{x}=\frac{(x-1)^2}{x}\ge 0,
$$

with equality only at $x=1$. The denominator of $\eta$ is thus at least $3$, and the largest efficiency is $1/3$, reached at $x=1$. There the two dark processes run at equal rates.

The general case has three coefficients in place of three ones. The same square settles it.

### Where the three powers come from

Consider the active region of a light emitter, with electron density $n$ in the conduction band and hole density $p$ in the valence band. The region is undoped and electrically neutral, and the charge held by defects is small compared with that of the carriers. Then $n=p$. The density is also taken to be far above its thermal equilibrium value, so that thermal generation of pairs can be neglected.

**Defects.** Let there be $N_t$ defect levels per volume, a fraction $f$ of them occupied by an electron. An empty level captures electrons at a rate proportional to $n$, and a filled level captures holes at a rate proportional to $p$. With capture coefficients $c_n$ and $c_p$, and with thermal re-emission neglected, the two rates per volume are

$$
c_n n N_t(1-f)\qquad\text{and}\qquad c_p\,p\,N_t f .
$$

In a steady state the occupation $f$ does not change, so the rates are equal. This gives $c_n n=(c_n n+c_p p)f$, hence

$$
f=\frac{c_n n}{c_n n+c_p p},\qquad
R_{\rm defect}=\frac{N_t c_n c_p\,np}{c_n n+c_p p}. \tag{1}
$$

For $n=p$ one factor $n$ cancels:

$$
R_{\rm defect}=An,\qquad A=\frac{N_t c_n c_p}{c_n+c_p}.
$$

The first power arises because each capture step involves one band carrier and one defect, and the number of defects is fixed.

**Light.** Spontaneous emission needs an electron and a hole at the same place. Its rate is taken proportional to both densities, $Bnp$, which becomes $Bn^2$.

**Auger recombination.** Here the energy released by an electron and a hole goes to a third carrier, which is moved further from its band edge, and no photon appears. If the third carrier is an electron, the rate is $C_n n^2p$. If it is a hole, the rate is $C_p np^2$. For $n=p$ the sum is

$$
C_n n^3+C_p n^3=Cn^3,\qquad C=C_n+C_p .
$$

The total number of pairs lost per volume and time is therefore

$$
R(n)=An+Bn^2+Cn^3. \tag{2}
$$

With $n$ in $\mathrm{cm^{-3}}$ and $R$ in $\mathrm{cm^{-3}\,s^{-1}}$, the coefficients carry the units $\mathrm{s^{-1}}$ for $A$, $\mathrm{cm^3\,s^{-1}}$ for $B$ and $\mathrm{cm^6\,s^{-1}}$ for $C$.

### Definition and assumptions

The internal quantum efficiency is the radiative share of recombination,

$$
\eta(n)=\frac{Bn^2}{An+Bn^2+Cn^3},\qquad n>0. \tag{3}
$$

It counts photons created inside the material. Whether they leave the device is a separate question. The theorem rests on these assumptions:

1. Electron and hole densities are equal and uniform in the active region.
2. The coefficients $A$, $B$ and $C$ are positive and do not depend on $n$.
3. Every injected pair recombines in the active region by one of the three processes.
4. Emitted photons are not absorbed again there, and stimulated emission is negligible.

The second assumption carries the mathematics. The third and fourth connect the ratio (3) with photons obtained per injected pair.

### Two lemmas

**Lemma 1 (loss per photon).** For every $n>0$,

$$
\frac1{\eta(n)}=1+\frac{L(n)}{B},\qquad L(n)=\frac An+Cn. \tag{4}
$$

*Proof.* Since $B$ and $n$ are positive, the ratio (3) is positive and can be inverted. Dividing each term separately by $Bn^2$ gives

$$
\frac1\eta=\frac{An}{Bn^2}+\frac{Bn^2}{Bn^2}+\frac{Cn^3}{Bn^2}
=\frac{A}{Bn}+1+\frac{Cn}{B}.
$$

Taking $1/B$ out of the first and last terms gives (4). $\square$

The quantity $L/B$ is the number of pairs lost without light for each photon created. It has two parts. The defect part falls with density, because light gains on defects as carriers become more numerous. The Auger part rises, because Auger recombination gains on light.

**Lemma 2 (smallest loss).** For positive $A$, $C$ and $n$,

$$
\frac An+Cn=2\sqrt{AC}+\left(\sqrt{\frac An}-\sqrt{Cn}\right)^2. \tag{5}
$$

Hence $L(n)\ge 2\sqrt{AC}$, with equality at $n=\sqrt{A/C}$ and at no other positive density.

*Proof.* Both square roots are real because their arguments are positive. Expanding the square,

$$
\left(\sqrt{\frac An}-\sqrt{Cn}\right)^2
=\frac An-2\sqrt{\frac An\,Cn}+Cn
=\frac An-2\sqrt{AC}+Cn .
$$

The density cancels in the middle term. Adding $2\sqrt{AC}$ to both sides gives (5). A real square is never negative, which proves the inequality. The square vanishes if and only if $\sqrt{A/n}=\sqrt{Cn}$. Both sides are positive, so this is equivalent to $A/n=Cn$, or $n^2=A/C$. Only the positive root is a density. $\square$

### The theorem

**Theorem.** Under assumption 2, the efficiency (3) has one maximum on $n>0$. It lies at

$$
n_0=\sqrt{\frac AC} \tag{6}
$$

and has the value

$$
\eta_0=\frac{B}{B+2\sqrt{AC}}. \tag{7}
$$

At every other positive density the efficiency is smaller than $\eta_0$.

*Proof.* By Lemma 1, $\eta=B/(B+L)$. For fixed positive $B$ this fraction decreases when $L$ increases, so the largest efficiency belongs to the smallest $L$. By Lemma 2 the smallest $L$ is $2\sqrt{AC}$, and it is attained at $n_0$ alone. Inserting it gives (7). $\square$

The units agree. $A/C$ has the unit $\mathrm{s^{-1}/(cm^6\,s^{-1})=cm^{-6}}$, whose square root is a density. The product $AC$ has the unit $\mathrm{cm^6\,s^{-2}}$, whose square root is the unit of $B$.

### A second proof, with the slope

The square shows where the maximum is. The derivative shows in addition that the efficiency rises all the way up to it and falls all the way after it. Cancelling one factor $n$ in (3),

$$
\eta=\frac{Bn}{D},\qquad D=A+Bn+Cn^2 .
$$

The derivative of the numerator is $B$, and that of $D$ is $B+2Cn$. The quotient rule gives

$$
\begin{aligned}
\frac{d\eta}{dn}
&=\frac{BD-Bn(B+2Cn)}{D^2}\\
&=\frac{B\left(A+Bn+Cn^2-Bn-2Cn^2\right)}{D^2}\\
&=\frac{B(A-Cn^2)}{D^2}. 
\end{aligned}\tag{8}
$$

The denominator is positive. The sign is that of $A-Cn^2$, which is positive for $n<n_0$, zero at $n_0$ and negative for $n>n_0$. There is thus no second maximum and no plateau.

### What happens at the peak

**Corollary 1 (equal losses).** At the peak the defect and Auger rates are equal, $An_0=Cn_0^3$.

*Proof.* Equation (6) says $Cn_0^2=A$. Multiplication by $n_0$ gives the statement. $\square$

A small change of density makes the reason visible. If $n$ rises by one percent, the defect loss per photon, $A/(Bn)$, falls by about one percent of itself. The Auger loss per photon, $Cn/B$, rises by one percent of itself. The gain and the cost balance when the two losses are equal. This depends on the powers: the first and third powers lie equally far from the second.

The radiative coefficient sets the height of the peak but not its position. It divides both losses per photon by the same number, and so leaves their balance unchanged.

**Corollary 2 (the peak between two crossings).** The defect and radiative rates are equal at $n_a=A/B$. The radiative and Auger rates are equal at $n_b=B/C$. The peak density is their geometric mean.

*Proof.* The equation $An=Bn^2$ gives $n=A/B$, and $Bn^2=Cn^3$ gives $n=B/C$. Their product is $n_an_b=A/C=n_0^2$. $\square$

If $B>\sqrt{AC}$, then $n_a<n_b$, and between these densities light is the strongest of the three channels. If $B<\sqrt{AC}$, the order is reversed, and light is nowhere the strongest channel. For light to take more than half of all recombination at the peak, (7) requires $2B>B+2\sqrt{AC}$, which means $B>2\sqrt{AC}$.

### Limiting cases

If $C=0$ and $A>0$, equation (4) becomes $1/\eta=1+A/(Bn)$. The efficiency rises with density and approaches $1$ without reaching it. There is no peak at a finite density. This agrees with (6), since $n_0$ grows without bound as $C\to0$.

If $A=0$ and $C>0$, then $1/\eta=1+Cn/B$. The efficiency falls with density, and its upper limit $1$ is approached as $n\to0$. Again no positive density attains it. The formal value $\eta_0=1$ from (7) is then a limit and not a maximum.

A finite peak therefore needs both losses. Within this model, the fall of efficiency at high density comes from the Auger term, since without that term the efficiency only rises.

### A numerical example

Take a model emitter with the round parameters

$$
A=4\times10^6\ \mathrm{s^{-1}},\quad
B=2\times10^{-11}\ \mathrm{cm^3\,s^{-1}},\quad
C=1\times10^{-30}\ \mathrm{cm^6\,s^{-1}} .
$$

They do not stand for a particular material. The peak density is

$$
n_0=\sqrt{\frac{4\times10^6}{10^{-30}}}\ \mathrm{cm^{-3}}
=2\times10^{18}\ \mathrm{cm^{-3}},
$$

or $2\times10^{24}\ \mathrm{m^{-3}}$. For the height, $\sqrt{AC}=\sqrt{4\times10^{-24}}\ \mathrm{cm^3\,s^{-1}}=2\times10^{-12}\ \mathrm{cm^3\,s^{-1}}$, so that

$$
\eta_0=\frac{20\times10^{-12}}{20\times10^{-12}+4\times10^{-12}}
=\frac{20}{24}=0.833 .
$$

The three rates at the peak confirm the balance:

$$
\begin{aligned}
An_0&=8\times10^{24}\ \mathrm{cm^{-3}\,s^{-1}},\\
Bn_0^2&=8\times10^{25}\ \mathrm{cm^{-3}\,s^{-1}},\\
Cn_0^3&=8\times10^{24}\ \mathrm{cm^{-3}\,s^{-1}}.
\end{aligned}
$$

Their sum is $9.6\times10^{25}\ \mathrm{cm^{-3}\,s^{-1}}$, of which light takes ten parts in twelve. Each dark channel takes one part.

A numerical search for the largest value of the ratio (3), which makes no use of (6) or (7), finds the same density and height. The search was repeated for 200 randomly drawn sets of coefficients. The largest difference from the formulas, relative to their values, was $1.7\times10^{-7}$ in position and $4\times10^{-16}$ in height.

## II. The shape of the curve, the current and the limits of the result

### Symbols and results carried over

The carrier density is $n$, equal for electrons and holes. The recombination rate per volume is $R=An+Bn^2+Cn^3$, with a defect, a radiative and an Auger term, and the internal quantum efficiency is $\eta=Bn^2/R$. For positive constant coefficients,

$$
\frac1\eta=1+\frac1B\left(\frac An+Cn\right),\quad
n_0=\sqrt{\frac AC},\quad
\eta_0=\frac{B}{B+2\sqrt{AC}},
$$

where $n_0$ is the density at the maximum and $\eta_0$ its height. The example has $A=4\times10^6\ \mathrm{s^{-1}}$, $B=2\times10^{-11}\ \mathrm{cm^3\,s^{-1}}$ and $C=10^{-30}\ \mathrm{cm^6\,s^{-1}}$, which give $n_0=2\times10^{18}\ \mathrm{cm^{-3}}$ and $\eta_0=0.833$.

### One number fixes the shape

**Proposition 1.** Let $x=n/n_0$ and $Q=B/\sqrt{AC}$. Then

$$
\eta=\frac{Q}{Q+x+1/x},\qquad \eta_0=\frac{Q}{Q+2}. \tag{9}
$$

*Proof.* Insert $n=xn_0$ into the two losses. Since $A/n_0=A\sqrt{C/A}=\sqrt{AC}$ and $Cn_0=C\sqrt{A/C}=\sqrt{AC}$,

$$
\frac An+Cn=\sqrt{AC}\left(\frac1x+x\right).
$$

Therefore $1/\eta=1+(x+1/x)/Q$. Multiplying numerator and denominator of the inverse by $Q$ gives the first formula, and $x=1$ gives the second. $\square$

Replacing $x$ by $1/x$ leaves (9) unchanged. Half the peak density and twice the peak density therefore give the same efficiency, and the curve is symmetric when drawn against the logarithm of density. In the example $Q=10$. At $x=2$ or $x=1/2$,

$$
\eta=\frac{10}{10+2.5}=0.800,
$$

and at $x=10$ or $x=1/10$,

$$
\eta=\frac{10}{10+10.1}=0.498 .
$$

The last two points are the crossings $n=B/C$ and $n=A/B$, where light is as strong as one of the losses. The efficiency is slightly below one half because the other loss still takes a small share.

Equation (9) can also be read backwards. For a given efficiency below the peak, put $s=Q(1/\eta-1)$, so that $x+1/x=s$. Multiplication by $x$ gives $x^2-sx+1=0$, with solutions

$$
x_\pm=\frac{s\pm\sqrt{s^2-4}}2,\qquad x_+x_-=1 .
$$

For $\eta=0.8$ in the example, $s=10\times0.25=2.5$. The square root is $1.5$, and the solutions are $2$ and $1/2$.

For constant coefficients, the efficiency has a single peak at $n_0=\sqrt{A/C}$, and the one number $Q=B/\sqrt{AC}$ fixes both its height and the shape of the curve against $n/n_0$. It remains to explain why the peak is flat, to pass from density to current, and to see what a measured curve can determine and where the result ceases to hold.
